# Avalanche Growth Rate by Shooting, and Its Zero at Static Breakdown

## Result

A depleted layer occupies $0<x<W$. Electrons drift towards $+x$ with speed $v_n$ and holes towards $-x$ with speed $v_p$. Their ionisation coefficients $\alpha(x)$ and $\beta(x)$, the numbers of pairs made per unit path, are positive and continuous. Define

$$\nu=\frac1{v_n}+\frac1{v_p},\qquad \kappa=\nu s .$$

The dominant growth rate $s_0$ of the mean carrier number is the one real $s$ for which the solution of

$$\theta'=\beta\cos^2\theta+(\alpha+\beta-\kappa)\sin\theta\cos\theta+\alpha\sin^2\theta,\qquad \theta(0)=0 \tag{1}$$

ends at $\theta(W)=\pi/2$. Every other mode has a smaller real part. The sign of $s_0$ is the sign of $I-1$, where

$$I=\int_0^W\beta(x)\,\exp\!\left[\int_x^W(\alpha-\beta)\,dx'\right]dx \tag{2}$$

is the static ionisation integral. If both coefficients rise with bias, $s_0$ can therefore pass through zero only once, at the static breakdown bias.

The assumptions are constant drift speeds, coefficients set by the local field, no carrier injection, and a fixed voltage $V$ across the layer. The carriers are so few that they do not alter the field. The theory concerns means: it does not describe the random start of an avalanche.

## From carrier balance to the angle

Let $n$ and $p$ be the carrier densities. Each ionisation makes one electron and one hole, so

$$\partial_t n=-\partial_x(v_nn)+\alpha v_nn+\beta v_pp,\qquad
\partial_t p=+\partial_x(v_pp)+\alpha v_nn+\beta v_pp .$$

The transport signs differ because the carriers move in opposite directions. Insert a time factor $e^{st}$ and use the fluxes $J_n=v_nn$ and $J_p=v_pp$, both counted positive:

$$J_n'=(\alpha-s/v_n)J_n+\beta J_p,\qquad
J_p'=(s/v_p-\beta)J_p-\alpha J_n. \tag{3}$$

No electrons enter at $x=0$ and no holes at $x=W$, hence $J_n(0)=0$ and $J_p(W)=0$. Shooting starts from $J_n(0)=0$, $J_p(0)=1$ and adjusts $s$ until the second condition holds.

That condition alone does not say which mode has been found. Write $\tan\theta=J_n/J_p$, with $\theta$ continuous. The two fluxes cannot vanish together, since (3) would then make them zero everywhere. Differentiation gives

$$\theta'=\frac{J_n'J_p-J_nJ_p'}{J_n^2+J_p^2}
=\frac{\beta J_p^2+(\alpha+\beta-s/v_n-s/v_p)J_nJ_p+\alpha J_n^2}{J_n^2+J_p^2},$$

which is (1). The first zero of $J_p$ is at $\theta=\pi/2$; a later one would be at $3\pi/2$. At $\theta=0$ the derivative is $\beta>0$, and at $\pi/2$ it is $\alpha>0$. The angle cannot return through either value. A solution ending at $\pi/2$ thus has positive fluxes throughout the interior.

The speeds enter (1) through $\nu$ alone. For given coefficients, $s_0$ is inversely proportional to $\nu$, and exchanging the two speeds leaves it unchanged.

## One identity for uniqueness, slope and error

Change $s$ by $\delta s$, the coefficients by $\delta\alpha,\delta\beta$, and add a small defect $\rho(x)$ to the right side of (1). With $S=\sin\theta$ and $C=\cos\theta$, the first-order change $y=\delta\theta$ obeys

$$y'=f_\theta y+(S+C)(S\,\delta\alpha+C\,\delta\beta)-\nu SC\,\delta s+\rho,$$

$$f_\theta=2(\alpha-\beta)SC+(\alpha+\beta-\kappa)(C^2-S^2).$$

To remove the term in $y$, define a positive weight by

$$\frac{g'}g=\beta-\alpha+s\left(\frac1{v_n}-\frac1{v_p}\right),\qquad
Q=g(J_n^2+J_p^2). \tag{4}$$

From (3),

$$\begin{aligned}
\frac{Q'}Q&=\frac{g'}g+2\left[(\alpha-s/v_n)S^2+\beta SC+(s/v_p-\beta)C^2-\alpha SC\right]\\
&=2(\beta-\alpha)SC+\alpha(2S^2-1)+\beta(1-2C^2)\\
&\quad+\frac{s}{v_n}(1-2S^2)+\frac{s}{v_p}(2C^2-1).
\end{aligned}$$

Since $1-2S^2=2C^2-1=C^2-S^2$, this equals $-f_\theta$. Multiplying the equation for $y$ by $Q$ therefore gives

$$(Qy)'=g(J_n+J_p)(J_n\delta\alpha+J_p\delta\beta)-\nu gJ_nJ_p\,\delta s+Q\rho. \tag{5}$$

First let only $s$ change. Because $y(0)=0$, at any root

$$\frac{\partial\theta(W)}{\partial s}=-\frac{\nu}{Q(W)}\int_0^WgJ_nJ_p\,dx<0. \tag{6}$$

The end angle can cross $\pi/2$ only downwards as $s$ increases, so there is at most one root.

A root exists because both signs of $\theta(W)-\pi/2$ occur. For very negative $s$, the factor $K=\alpha+\beta-\kappa$ is large and positive. If $m$ is the smaller minimum of the two coefficients and $K_{\min}$ the minimum of $K$, the distance needed to reach $\pi/2$ is at most

$$\int_0^{\pi/2}\frac{d\theta}{m+K_{\min}\sin\theta\cos\theta},$$

which tends to zero as $K_{\min}$ grows. At the other end, choose

$$\kappa_{\rm high}=(\sqrt{\alpha_m}+\sqrt{\beta_m})^2,$$

where the subscript $m$ marks maxima over the layer. The ratio $r=J_n/J_p=\tan\theta$ then obeys

$$r'=\beta+(\alpha+\beta-\kappa_{\rm high})r+\alpha r^2
\le(\sqrt{\beta_m}-\sqrt{\alpha_m}\,r)^2 .$$

Starting from zero, the comparison solution cannot pass $\sqrt{\beta_m/\alpha_m}$. Hence $r$ stays finite and $\theta(W)<\pi/2$. This gives a safe upper end for the bracket.

Both coefficients must be positive for this argument. If $\alpha=0$, the second equation of (3) gives $J_p=\exp[\int_0^x(s/v_p-\beta)dx']$, which never vanishes. There is no feedback between the carriers and no mode of this kind.

## Why this mode dominates

Let $J_n,J_p$ now denote the positive solution at $s_0$, with $g$ taken at the same $s_0$, and set $u=gJ_p$, $w=gJ_n$. Equations (3) and (4) give

$$\begin{aligned}
u'&=g\left[(\beta-\alpha+s_0/v_n-s_0/v_p)J_p+(s_0/v_p-\beta)J_p-\alpha J_n\right]\\
&=s_0u/v_n-\alpha(u+w),\\
w'&=g\left[(\beta-\alpha+s_0/v_n-s_0/v_p)J_n+(\alpha-s_0/v_n)J_n+\beta J_p\right]\\
&=-s_0w/v_p+\beta(u+w).
\end{aligned}$$

Also $u(W)=0$ and $w(0)=0$. These functions say how much an electron or a hole born at $x$ contributes to later growth.

Take any mode with $s=\sigma+i\omega$ and complex fluxes $F_n,F_p$. Apart from isolated zeros, $|F_n|'=\operatorname{Re}(F_n'\bar F_n)/|F_n|$, and similarly for $F_p$. Since $\operatorname{Re}(F_p\bar F_n)\le|F_p||F_n|$,

$$\frac{\sigma}{v_n}|F_n|\le-|F_n|'+\alpha|F_n|+\beta|F_p|,$$

$$\frac{\sigma}{v_p}|F_p|\le+|F_p|'+\alpha|F_n|+\beta|F_p|.$$

Multiply the first by $u$, the second by $w$, add and integrate. Integration by parts leaves no boundary terms: one factor vanishes at each end. The coefficient of $|F_n|$ becomes $u'+\alpha(u+w)=s_0u/v_n$, and that of $|F_p|$ becomes $-w'+\beta(u+w)=s_0w/v_p$. Therefore

$$(\sigma-s_0)\int_0^W\left(\frac{u|F_n|}{v_n}+\frac{w|F_p|}{v_p}\right)dx\le0,$$

and $\sigma\le s_0$. Equality requires $F_n$ and $F_p$ to have the same phase $\varphi$. The electron equation then gives $\varphi'=-\omega/v_n$, while the hole equation gives $\varphi'=+\omega/v_p$. Both hold only for $\omega=0$. Every other mode consequently has a smaller real part.

The same integration by parts, applied to the time-dependent balance equations, gives

$$\frac{d}{dt}\int_0^W(un+wp)\,dx=s_0\int_0^W(un+wp)\,dx .$$

Within the linear model, this weighted population follows $e^{s_0t}$ from the start, for any initial carriers. The unweighted number may first show a transient.

## The static limit and the slope

At $s=0$ the two equations in (3) add to $(J_n+J_p)'=0$. The starting values make the sum equal to one, and so

$$J_n'=(\alpha-\beta)J_n+\beta .$$

With $A(x)=\int_0^x(\alpha-\beta)dx'$, multiplication by $e^{-A}$ and integration yield

$$J_n(x)=e^{A(x)}\int_0^x\beta e^{-A(x')}dx'. \tag{7}$$

Thus $J_n(W)=I$ and $J_p(W)=1-I$. Because the fluxes sum to one, the angle cannot reach $3\pi/4$, where that sum would vanish. Therefore $\theta(W)>\pi/2$ when $I>1$ and $\theta(W)<\pi/2$ when $I<1$. By the downward crossing in (6), these cases mean $s_0>0$ and $s_0<0$. The sign rule is thus proved for finite departures from breakdown as well as small ones.

An equivalent breakdown condition follows from

$$\int_0^W(\alpha-\beta)e^{-A}dx=1-e^{-A(W)} .$$

When $I=1$, $\int_0^W\beta e^{-A}dx=e^{-A(W)}$. Adding the two relations gives $\int_0^W\alpha e^{-A}dx=1$, the electron form.

For a bias change at fixed $W$, set $\rho=0$ in (5) and keep $\theta(W)=\pi/2$:

$$\frac{ds_0}{dV}=
\frac{\int_0^Wg(J_n+J_p)(\alpha_VJ_n+\beta_VJ_p)\,dx}
{\nu\int_0^WgJ_nJ_p\,dx}, \tag{8}$$

where a subscript $V$ denotes a derivative with respect to bias. The result is positive if both coefficients rise with $V$. At breakdown one may put $g=e^{-A}$ and $J_n+J_p=1$. If the edge at $x=W$ moves with bias, the end angle gains $\theta'(W)\,\delta W=\alpha(W)\,\delta W$, and the numerator of (8) gains the term $Q(W)\,\alpha(W)\,dW/dV$. This term vanishes when the field, and with it $\alpha$, falls to zero at the moving edge. Within the model, the rule $\operatorname{sign}s_0=\operatorname{sign}(I-1)$ still applies at each fixed bias while the coefficients are positive on the whole layer. A zero-field edge lies outside the proof, since both coefficients vanish there, and the drift speeds are not saturated near it. With the doping and coefficients of the example below, without punch-through and with constant speeds, the rule nevertheless holds numerically at biases from $-20\%$ to $+5\%$ of breakdown.

## Uniform layers

For constant coefficients, the equation for $r=\tan\theta$ separates:

$$W=\int_0^\infty\frac{dr}{\beta+Kr+\alpha r^2},\qquad K=\alpha+\beta-\kappa .$$

When $\Delta=4\alpha\beta-K^2>0$, completing the square gives

$$W=\frac{2}{\sqrt\Delta}\left[\frac\pi2-\arctan\frac K{\sqrt\Delta}\right].$$

For $W=5\ \mu$m, $\alpha=0.1$ and $\beta=1.5\ \mu{\rm m}^{-1}$, and the speeds of the example below, shooting gives $s_0=121.27\ {\rm ns}^{-1}$. Then $\kappa=0.12127\times15=1.819\ \mu{\rm m}^{-1}$, $K=-0.219\ \mu{\rm m}^{-1}$ and $\sqrt\Delta=0.743\ \mu{\rm m}^{-1}$. The formula returns $5.00\ \mu$m. Numerical integration over the angle recovers $5.000000\ \mu$m.

As $\Delta\to0$ with $K>0$, the formula tends to $W=2/K=1/\sqrt{\alpha\beta}$, so it serves only layers thicker than this. At $s=0$, $\Delta=-(\alpha-\beta)^2\le0$: breakdown, decay and, for $\alpha\ne\beta$, weak growth lie outside it. For $\Delta<0$ and $K>0$, partial fractions give, with $q=\sqrt{-\Delta}$,

$$W=\frac1q\ln\frac{K+q}{K-q},$$

which at $s=0$ is the static breakdown width $\ln(\beta/\alpha)/(\beta-\alpha)$, here $1.934\ \mu$m.

If $\alpha=\beta=a$, static breakdown is at $aW=1$. There $g=1$, $J_n=x/W$, $J_p=1-x/W$, and $\int_0^WJ_nJ_pdx=W/6$. Equation (5) gives $\delta s=6\,\delta a/\nu$, so near breakdown

$$s_0\simeq\frac{6(aW-1)}{\nu W}.$$

The growth time is the summed transit time $\nu W$ divided by six times the small excess ionisation. It diverges at breakdown even though both transit times remain finite.

## Algorithm and numerical error

1. At the chosen bias, tabulate $\alpha$ and $\beta$ at the nodes and midpoints of $N$ equal steps.
2. Integrate (1) by the classical fourth-order Runge–Kutta method.
3. Take $\kappa_{\rm high}/\nu$ as the upper end of the bracket. Move a negative lower end downwards until $\theta(W)>\pi/2$.
4. Solve $\theta(W;s)=\pi/2$ by a bracketing root finder.
5. In an outer bracket on $V$, solve $s_0(V)=0$.

The angle avoids the divergence of $r$ and separates the first zero of $J_p$ from later ones. For smooth coefficients, the computed angle can be interpolated so that it satisfies (1) with a defect $\rho=O(h^4)$, where $h=W/N$. Setting $y(W)=0$ in (5) gives the leading error in the rate:

$$\delta s=\frac{\int_0^WQ\rho\,dx}{\nu\int_0^WgJ_nJ_p\,dx}=O(h^4). \tag{9}$$

The corresponding bias error is $\delta V=-\delta s/(ds_0/dV)$. A jump or kink in the coefficients inside a step can lower the order, so a node should be placed there. At a jump, each of the two adjoining steps must use the coefficient value from its own side. Near breakdown, the relative error in $s_0$ is a poor measure because $s_0$ tends to zero. The product $|\delta s|\nu W$ compares the error with a transit rate instead. Far below breakdown, rounding sets a separate limit: where $\alpha$ is very small, $\pi/2-\theta$ shrinks towards the resolution of double precision before it changes sign. For the diode below, with $N=400$, the angle gives the same rate as the linear equations (3) down to 700 V, but is off by 0.2% at 600 V, 2% at 500 V and 11% at 400 V. In that range (3) should be integrated instead, stopping at the first zero of $J_p$.

## A silicon carbide diode

Consider a punched-through 4H-SiC diode with a $5\ \mu$m drift layer doped to $10^{16}\ {\rm cm}^{-3}$. The p contact is at $x=0$. With elementary charge $e$, donor density $N_D$ and permittivity $\varepsilon$, the field magnitude is

$$E(x)=\frac VW+\frac{eN_D}{\varepsilon}\left(\frac W2-x\right).$$

The relative permittivity is 9.7. Rough typical coefficients are $\alpha=2.0\times10^8e^{-33/E}$ and $\beta=3.4\times10^8e^{-25/E}$, in cm$^{-1}$ with $E$ in MV/cm. The rough saturated speeds are $2\times10^7$ cm/s for electrons and $1\times10^7$ cm/s for holes. Thus $\nu W=25+50=75$ ps. 4H-SiC is anisotropic, and these values mix directions: the coefficients are close to a fit for fields along the $c$ axis, while the permittivity and the electron speed are basal-plane values. A permittivity of about 10.3, as along $c$, raises the breakdown bias by 7 V. An electron speed of about $0.8\times10^7$ cm/s, as reported along $c$ at avalanche fields, would give $\nu W=112.5$ ps and lower the growth rates and mode frequencies of the fixed field profile by a third, without moving the breakdown bias. The space-charge estimates given later depend on the two speeds separately and do not scale in this way.

With $N=400$, the zero of the growth rate is at 1113.14 V. Quadrature of (2), with its inner integral evaluated analytically, gives the same value; the two differ by $2.2\times10^{-6}$ V. At the slope found below, that difference corresponds to $|\delta s|\nu W\approx3\times10^{-7}$. This measures numerical agreement, not the physical accuracy of the voltage.

The mean field at breakdown is $1113.14/5=222.6$ V/$\mu$m, or 2.226 MV/cm. The doping gradient, 0.1865 MV/cm per $\mu$m, adds or subtracts 0.466 MV/cm at the ends. The field therefore falls from 2.693 to 1.760 MV/cm. At $x=0$, $\alpha=0.095$ and $\beta=3.16\ \mu{\rm m}^{-1}$: holes are the stronger ionisers.

With all parameters but bias held fixed, the rates are:

| Bias relative to breakdown | $s_0$ (ns$^{-1}$) |
|---:|---:|
| −5% | −72.8 |
| −1% | −16.74 |
| −0.1% | −1.732 |
| +0.1% | +1.745 |
| +1% | +18.08 |
| +5% | +106.2 |

At $+1\%$, the mean population grows by a factor $e$ in $1/18.08$ ns, or 55 ps. Equation (8) gives a breakdown slope of $1.562\ {\rm ns}^{-1}{\rm V}^{-1}$. Multiplication by 11.13 V gives $17.39\ {\rm ns}^{-1}$, which is 3.8% below the computed rate at $+1\%$. At $-1\%$, the linear estimate is 3.9% too large in magnitude. Both discrepancies have the sign of an upward-curving $s_0(V)$.

A Chebyshev collocation of the drift operator provides a separate spectrum. At $-5\%$, $+1\%$ and $+5\%$, its leading eigenvalue agrees with shooting to better than $10^{-6}$ in units of $1/(\nu W)$, also with the speeds exchanged. At breakdown the next mode has real part $-78.45\ {\rm ns}^{-1}$ and angular frequency $124\ {\rm rad/ns}$. Its amplitude relative to the dominant mode falls by $e$ in about 13 ps.

A direct time march, started from uniformly distributed holes, gives $-16.737$ and $+18.079\ {\rm ns}^{-1}$ at $-1\%$ and $+1\%$. It thus shows decay and growth without imposing a modal form.

## Physical error and limits

The geometry is in the range of a high-voltage SiC diode, but the coefficients are rough. Raising both exponential field parameters by 5%, with geometry and doping fixed, moves breakdown by $+61.6$ V, or 5.5%. This measures sensitivity and does not bound the error: other published coefficient sets move the breakdown of this geometry by an amount of order 100 V, in either direction, and coefficients for fields in the basal plane lower it by roughly 300 V. Real devices also break the one-dimensional assumption: field crowding at an unterminated edge can remove most of the blocking voltage. With the same doping and coefficients, a cylindrical junction edge of radius $0.5\ \mu$m reaches static breakdown at about 330 V, some 70% below the planar value. Its peak field is 3.8 MV/cm, where the fits are extrapolated. How much of this loss a device recovers depends on its termination.

For heating by 100 K, a rough breakdown coefficient of $10^{-4}\ {\rm K}^{-1}$ gives a shift of $+11.1$ V. If the bias stays at its old breakdown value, the linear estimate of $s_0$ is $-17.4\ {\rm ns}^{-1}$. Rescaling the coefficients to produce the same shift gives $-16.3$ to $-16.5\ {\rm ns}^{-1}$, and any change of the drift speeds with temperature is left out. The coefficient itself is uncertain by a factor of several: multiplying prefactors and field parameters by $\tanh(\hbar\omega_0/2kT_0)/\tanh(\hbar\omega_0/2kT)$ for 300 to 400 K gives $+8$ V for a phonon energy $\hbar\omega_0$ of 0.19 eV and $+48$ V for 0.12 eV. Where the coefficient is positive, as assumed here, a temperature rise can turn slow growth into decay.

Mobile charge limits the linear regime. At 100 A/cm$^2$, with the breakdown mode shape and fixed junction voltage, the field changes by at most 1.39 kV/cm. At $x=0$, where ionisation is strongest, it falls by 0.85 kV/cm. The rate changes by $-0.51\ {\rm ns}^{-1}$, equivalent to $-0.33$ V. Linear extrapolation suggests that a few kA/cm$^2$ would offset a 1% overbias; this is an order estimate, not a saturation calculation. These numbers are sensitive to the speeds: with an electron speed of $0.8\times10^7$ cm/s the largest field change is about 3.5 kV/cm, the rate changes by $-0.90\ {\rm ns}^{-1}$, equivalent to $-0.86$ V, and the offsetting current falls to about 1.3 kA/cm$^2$. A steady avalanche needs a different linearisation, because its field perturbation acts on carriers already present. The external circuit then matters too.

The local coefficients neglect the path a carrier needs to gain ionising energy. Taking a rough threshold of 1.5 gap energies gives 18 nm at the peak field, or 0.057 of the local hole ionisation length $1/\beta$. Both scale with the threshold, which may be higher: 8 eV would give 30 nm and 0.094. For a rough diffusivity of 10 cm$^2$/s, the diffusion length $D/v_p$ is 10 nm, or 0.032 of $1/\beta$. These ratios measure the neglected scales; they are not predicted voltage shifts.

The $V$ used here is the total drop across the drift layer. The built-in voltage is at most of the order of the gap divided by $e$, about 3.3 V, and supplies part of the junction drop. Depletion of a contact doped to $10^{19}\ {\rm cm}^{-3}$ extends 14 nm at the peak-field end and takes another 1.9 V; an equally doped contact at the other end takes about 0.8 V. Both matter when a terminal voltage is compared with the narrow interval around $s_0=0$.

For a rough tunnelling mass of 0.2 electron masses, the band-to-band exponent at peak field is about 67 for a triangular barrier, $4\sqrt{2m}\,E_g^{3/2}/(3e\hbar E)$, and about 39 for a two-band dispersion, $\pi\sqrt{2m}\,E_g^{3/2}/(4e\hbar E)$. Direct-gap estimates of the current are then of order $10^{-19}$ and $10^{-7}$ A/cm$^2$; the indirect gap of SiC is not accounted for. Either current is far too small to alter the field, but the estimate does not exclude tunnelling as a source of carriers, and it says nothing about defect-assisted leakage. Leakage of either kind can seed an avalanche. As a fixed source it leaves $s_0$ unchanged, but it adds a driven current to the free growth or decay treated here.

The numerical output gives the remaining digits.

## Computed values

```
Layer width: 5.0 um; doping: 1.0e+16 cm^-3
Relative permittivity: 9.7; gap: 3.26 eV
Electron, hole speed: 2.0e+07, 1.0e+07 cm/s
Electron coefficient: 2.0e+08 /cm, 33.0 MV/cm
Hole coefficient: 3.4e+08 /cm, 25.0 MV/cm
Field gradient: 0.1865 MV/cm per um
Sum of transit times: 75.0 ps
Breakdown bias, static integral: 1113.1378 V
Breakdown bias, zero growth rate: 1113.1378 V
Difference of the two: 2.2e-06 V
Field at x=0 and x=W: 2.693, 1.760 MV/cm
alpha, beta at x=0: 0.0952, 3.157 /um
Bias -5.0% (1057.5 V): s0 = -72.8496 /ns
Bias -1.0% (1102.0 V): s0 = -16.7364 /ns
Bias -0.1% (1112.0 V): s0 = -1.7320 /ns
Bias +0.1% (1114.3 V): s0 = +1.7454 /ns
Bias +1.0% (1124.3 V): s0 = +18.0795 /ns
Bias +5.0% (1168.8 V): s0 = +106.2233 /ns
Time march at -1%, +1%: -16.7368, +18.0791 /ns
Slope at breakdown: 1.56193 /ns per V
Linear estimate at +1%: 17.3865 /ns
Next mode at breakdown, real part: -78.45 /ns
Next mode, angular frequency: 123.94 rad/ns
Uniform test: alpha=0.1, beta=1.5 /um, s0=121.2683 /ns
Uniform test: width recovered 5.000000 um
Space charge test current: 100 A/cm^2
Space charge, largest field change: 1.394 kV/cm
Space charge, field change at x=0: -0.848 kV/cm
Space charge, change of s0: -0.5114 /ns
Space charge, equivalent bias: -0.327 V
Heating: 100 K at rough 1e-04 /K
Heating, breakdown shift: +11.1 V
Heating, s0 at the old breakdown bias: -17.386 /ns
Field parameters +5%: breakdown shift +61.6 V
Dead space at 1.5 gap energies: 18.2 nm
Dead space times peak beta: 0.057
Diffusion length D/vp at rough 10 cm^2/s: 10.0 nm
Diffusion length times peak beta: 0.032
Contact depletion at 1e+19 cm^-3: 14.4 nm
Voltage in that contact: 1.94 V
Built-in voltage scale (gap/q): 3.26 V
Tunnelling exponent at peak field, mass 0.2: 67
```
